# Growth-rate fluctuations from dopant striations by regularised inversion: verification in Python

```python
"""
Result under test: growth-rate fluctuations of a planar alloy front can be
reconstructed from the dopant profile left in the crystal.
  x : depth in the crystal, z : distance into the melt, both in units of D/V0
  V : front speed in units of V0 (record length / growth time)
  w(x) = 1 - 1/V(x),  y(x) = C_solid/mean - 1,  Q : angular frequency in x
  y_Q = H(Q) w_Q,  H = (1-k) p / ((p+1)(p+k)),  p(p+1) = iQ  (unbounded melt)
A finite solute film in the melt changes H. It gives H a low-Q plateau if the
melt beyond the film keeps a fixed composition, as assumed here.
The regularised inverse is w_Q = f y_Q / H with a gain f between 0 and 1.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import circulant, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jn_zeros

rng = np.random.default_rng(12)

# Rough typical values: phosphorus in silicon, float zone, damped melt flow
k = 0.35                       # segregation coefficient
D_cm2 = 2.5e-4                 # melt diffusivity, cm2/s
V0_um = 50.0                   # mean growth rate, um/s
step_um = 25.0                 # sampling step, um
n_samples = 2048
sigma = 0.005                  # white relative noise per sample
knee_mm = 5.0                  # wavelength where drift equals white noise
unit_mm = D_cm2 * 1e8 / V0_um / 1000
h = step_um / 1000 / unit_mm
length = n_samples * h
length_mm = length * unit_mm
q_drift = 2 * np.pi * unit_mm / knee_mm
line_modes = np.array([2, 16, 80])
line_amps = np.array([0.03, 0.04, 0.04])


def transfer(Q, film=None):
    Q = np.asarray(Q, dtype=float)
    p = 2j * Q / (np.sqrt(1 + 4j * Q) + 1)
    if film is None:
        return (1 - k) * p / ((p + 1) * (p + k))
    s = 2 * p + 1
    F, E = np.exp(-(1 + p) * film), np.exp(-s * film)
    top = p**2 + s * F - (p + 1)**2 * E
    return (1 - k) * top / (p * (p + 1) * (p + k + (p + 1 - k) * E))


# ---- Collocation solution of the steady and linearised melt problems ----
def derivative_matrix(film, n=120):
    nodes = np.cos(np.pi * np.arange(n + 1) / n)
    weights = np.ones(n + 1)
    weights[[0, -1]] = 2
    weights *= (-1.0)**np.arange(n + 1)
    gaps = nodes[:, None] - nodes[None, :] + np.eye(n + 1)
    d = np.outer(weights, 1 / weights) / gaps
    d -= np.diag(d.sum(axis=1))
    return -2 / film * d


def steady_melt(d, speed):
    a = d @ d + speed * d
    a[0] = d[0]
    a[0, 0] += speed * (1 - k)
    a[-1] = 0
    a[-1, -1] = 1
    b = np.zeros(len(d))
    b[-1] = 1
    return np.linalg.solve(a, b)


def response_collocation(Q, film):
    d = derivative_matrix(film)
    base = steady_melt(d, 1.0)
    a = (d @ d + d - 1j * Q * np.eye(len(d))).astype(complex)
    b = -(d @ base).astype(complex)
    a[0] = d[0]
    a[0, 0] += 1 - k
    b[0] = -(1 - k) * base[0]
    a[-1] = 0
    a[-1, -1] = 1
    b[-1] = 0
    return np.linalg.solve(a, b)[0] / base[0]


for film in (0.7, 2.0, 20.0):
    for Q in (0.05, 1.0, 20.0):
        exact = response_collocation(Q, film)
        assert abs(transfer(Q, film) / exact - 1) < 1e-5
for Q in (0.05, 1.0, 20.0):
    assert abs(transfer(Q) / response_collocation(Q, 20.0) - 1) < 1e-4
low = response_collocation(0.002, 30.0)
assert abs(low / (0.002j * (1 - k) / k) - 1) < 0.02
high = response_collocation(400.0, 2.0)
assert abs(high / ((1 - k) / np.sqrt(400j)) - 1) < 0.06
d2 = derivative_matrix(2.0)
eps = 1e-3
slope = np.log(steady_melt(d2, 1 + eps)[0] / steady_melt(d2, 1 - eps)[0])
slope /= np.log((1 + eps) / (1 - eps))
plateau = (1 - k) * 2 * np.exp(-2) / (k + (1 - k) * np.exp(-2))
assert abs(slope / plateau - 1) < 1e-4
assert abs(transfer(1e-4, 2.0) / slope - 1) < 1e-3


# ---- Nonlinear growth in time with a prescribed front speed ----
def grow(scale):
    amps = scale * line_amps
    omega = 2 * np.pi * line_modes / length

    def speed(t):
        return 1 + np.sin(np.multiply.outer(t, omega)) @ amps

    def depth(t):
        return t + (1 - np.cos(np.multiply.outer(t, omega))) @ (amps / omega)

    z = 20 * np.sinh(4 * np.linspace(0, 1, 161)) / np.sinh(4)
    dz = np.diff(z)
    n = len(dz)
    vol = np.r_[dz[0] / 2, (dz[:-1] + dz[1:]) / 2]
    n_record, n_before = 6400, 3200
    dt = length / n_record
    times = dt * np.arange(-n_before, n_record + 1)
    mid_speed = speed(times[:-1] + dt / 2)
    conc = 1 + (1 - k) / k * np.exp(-z[:-1])
    solid = np.empty(len(times))
    solid[0] = k * conc[0]
    diag0 = -(1 / dz + np.r_[0, 1 / dz[:-1]]) / vol
    band = np.zeros((3, n))
    for i, v in enumerate(mid_speed):
        upper = (1 / dz + v / 2) / vol
        lower = (1 / dz[:-1] - v / 2) / vol[1:]
        diag = diag0.copy()
        diag[0] += (v / 2 - k * v) / vol[0]
        rate = diag * conc
        rate[:-1] += upper[:-1] * conc[1:]
        rate[1:] += lower * conc[:-1]
        rhs = conc + dt / 2 * rate
        rhs[-1] += dt * upper[-1]
        band[0, 1:] = -dt / 2 * upper[:-1]
        band[1] = 1 - dt / 2 * diag
        band[2, :-1] = -dt / 2 * lower
        conc = solve_banded((1, 1), band, rhs, check_finite=False)
        solid[i + 1] = k * conc[0]
    times, solid = times[n_before:], solid[n_before:]
    x_time = depth(times)
    x = h * np.arange(n_samples)
    profile = CubicSpline(x_time, solid)(x) - 1
    v_at_x = speed(CubicSpline(x_time, times)(x))
    assert v_at_x.min() > 0
    return profile, 1 - 1 / v_at_x


def rms(a):
    return np.sqrt(np.mean(np.asarray(a)**2))


modes = np.arange(1, n_samples // 2)
Qm = 2 * np.pi * modes / length
Hm = transfer(Qm)


def to_depth(coefs):
    full = np.zeros(n_samples // 2 + 1, dtype=complex)
    full[1:-1] = coefs
    return np.fft.irfft(full * n_samples, n_samples)


def to_modes(a):
    return np.fft.rfft(a)[..., 1:-1] / n_samples


def line_amplitudes(w, use_clock=True):
    x = h * np.arange(n_samples)
    clock = x.copy()
    if use_clock:
        clock -= cumulative_trapezoid(w, dx=h, initial=0)
    phase = np.exp(-2j * np.pi * np.outer(line_modes, clock) / length)
    return 2 * np.abs(phase @ w) / n_samples


y_clean, w_true = grow(1.0)
y_half, w_half = grow(0.5)
assert abs(y_clean.mean()) < 1e-4      # solute conservation over a period
assert abs(w_true.mean()) < 1e-4
keep = modes <= 400
w_direct = to_depth(to_modes(y_clean) / Hm * keep)
w_direct_half = to_depth(to_modes(y_half) / Hm * keep)
err_full = rms(w_direct - w_true) / rms(w_true)
err_half = rms(w_direct_half - w_half) / rms(w_half)
assert err_full < 0.1 and 1.6 < err_full / err_half < 2.4
amps_clock = line_amplitudes(w_direct)
amps_naive = line_amplitudes(w_direct, use_clock=False)
assert np.all(abs(amps_clock / line_amps - 1) < 0.08)
assert amps_naive[2] < 0.8 * line_amps[2]


# ---- Noise, regularised gain and choice of its strength ----
def noise_shape(Q):
    return 1 + (q_drift * h)**2 / (4 * np.sin(Q * h / 2)**2)


def gain(Q, alpha):
    signal = abs(transfer(Q))**2 / (1 + Q**2)
    return signal / (signal + alpha * noise_shape(Q))


def make_noise(count):
    white = rng.standard_normal((count, n_samples))
    steps = rng.standard_normal((count, n_samples))
    steps -= steps.mean(axis=1, keepdims=True)
    walk = np.cumsum(steps, axis=1)
    walk -= walk.mean(axis=1, keepdims=True)
    return sigma * (white + q_drift * h * walk)


S = sigma**2 * noise_shape(Qm) / n_samples
w_modes = to_modes(w_true)


def expected_error(f):
    return np.sqrt(2 * np.sum((1 - f)**2 * abs(w_modes)**2
                              + f**2 * S / abs(Hm)**2))


y_noisy = y_clean + make_noise(1)[0]
y_modes = to_modes(y_noisy)
alphas = 10**np.linspace(-6, -1, 101)
scores, errors = [], []
for alpha_try in alphas:
    f = gain(Qm, alpha_try)
    scores.append(np.sum((1 - f)**2 * (abs(y_modes)**2 / S - 1) + f**2))
    errors.append(expected_error(f))
alpha = alphas[np.argmin(scores)]
best_error = min(errors)
f_sel = gain(Qm, alpha)
w_rec = to_depth(f_sel * y_modes / Hm)
err_rec = rms(w_rec - w_true)
err_raw = rms(to_depth(y_modes / Hm) - w_true)
assert err_rec < 0.5 * err_raw
assert err_rec < rms(w_true)
amps_rec = line_amplitudes(w_rec)

# Monte Carlo: noise made in real space against the predicted error
noise_modes = to_modes(make_noise(1000))
trial = f_sel * (Hm * w_modes + noise_modes) / Hm - w_modes
err_mc = np.sqrt(np.mean(2 * np.sum(abs(trial)**2, axis=1)))
assert abs(err_mc / expected_error(f_sel) - 1) < 0.06
first_mc = np.sqrt(2 * np.mean(abs(noise_modes[:, 0])**2)) / abs(Hm[0])
first_law = (sigma * np.sqrt(2 / n_samples) * k / (1 - k)
             * q_drift / Qm[0]**2)
assert abs(first_mc / first_law - 1) < 0.12

# White noise inverted in the low band behaves as a random walk
n_low, h_low = 256, np.pi / 0.05
white_low = rng.standard_normal((4000, n_low))
Q_low = 2 * np.pi * np.arange(1, n_low // 2) / (n_low * h_low)
low_modes = np.fft.rfft(white_low)[:, 1:-1] / n_low / transfer(Q_low)
walk_mc = np.sqrt(np.mean(2 * np.sum(abs(low_modes)**2, axis=1)))
walk_law = k / (1 - k) * np.sqrt(h_low * n_low * h_low / 12)
assert abs(walk_mc / walk_law - 1) < 0.05

# The gain formula against a real-space least-squares minimisation
n_small, h_small, a_small = 65, 0.3, 0.01
Q_s = 2 * np.pi * np.arange(n_small // 2 + 1) / (n_small * h_small)
H_s = transfer(Q_s)
blur = circulant(np.fft.irfft(H_s, n_small))
deriv = circulant(np.fft.irfft(1j * Q_s, n_small))
data = rng.standard_normal(n_small)
stack = np.vstack([blur, np.sqrt(a_small) * np.eye(n_small),
                   np.sqrt(a_small) * deriv])
target = np.r_[data, np.zeros(2 * n_small)]
w_ls = np.linalg.lstsq(stack, target, rcond=None)[0]
w_formula = np.fft.irfft(np.conj(H_s) * np.fft.rfft(data)
                         / (abs(H_s)**2 + a_small * (1 + Q_s**2)), n_small)
assert np.max(abs(w_ls - w_formula)) < 1e-9

# Readable band and wavelength of greatest sensitivity
Q_long = brentq(lambda Q: gain(Q, alpha) - 0.5, 0.2 * Qm[0], Qm[15])
Q_short = brentq(lambda Q: gain(Q, alpha) - 0.5, Qm[15], Qm[-1])
peak = minimize_scalar(lambda u: -abs(transfer(np.exp(u))),
                       bounds=(-4, 4), method="bounded")
Q_peak = np.exp(peak.x)


def wavelength(Q):
    return 2 * np.pi * unit_mm / Q


# Ends of a non-periodic record, without noise
def reconstruct(profile):
    n = len(profile)
    Q = 2 * np.pi * np.arange(1, (n + 1) // 2) / (n * h)
    coefs = np.zeros(n // 2 + 1, dtype=complex)
    coefs[1:len(Q) + 1] = (np.fft.rfft(profile)[1:len(Q) + 1]
                           * gain(Q, alpha) / transfer(Q))
    return np.fft.irfft(coefs, n)


n_cut = 1700
cut_true = w_true[:n_cut] - w_true[:n_cut].mean()
cut_error = reconstruct(y_clean[:n_cut]) - cut_true
inner = rms(cut_error[n_cut // 4:3 * n_cut // 4])
ends = rms(np.r_[cut_error[:n_cut // 20], cut_error[-n_cut // 20:]])
whole = rms(reconstruct(y_clean) - w_true)

# Sizes of neglected effects (rough material values)
Q_slow, Q_fast = Qm[line_modes[0] - 1], Qm[line_modes[2] - 1]
H_slow = abs(transfer(Q_slow))
density_ratio = 0.91           # solid / melt
density_change = abs(transfer(Q_slow / density_ratio**2)) / H_slow - 1
diffusivity_change = abs(transfer(1.3 * Q_slow)) / H_slow - 1
radius_mm = 10.0
radial = (jn_zeros(1, 1)[0] * unit_mm / radius_mm)**2 / Q_slow
D_solid_cm2, hot_time = 5e-11, 200.0
q_fast_cm = Q_fast / (unit_mm / 10)
solid_loss = 1 - np.exp(-q_fast_cm**2 * D_solid_cm2 * hot_time)
probe_um = 20.0
probe_loss = 1 - np.sinc(probe_um / 1000 / wavelength(Q_fast))
trapping_speed_um = 1e6
k_change = V0_um / trapping_speed_um * (1 - k) / k
T_melt, latent, dopant, atoms = 1685.0, 5.0e4, 1e15, 5e22
liquidus = constants.R * T_melt**2 * (1 - k) / latent
critical_G = liquidus * dopant / atoms * (1 - k) / k / (unit_mm / 10)

print(f"k = {k}, D = {D_cm2:.1e} cm2/s, V0 = {V0_um:.0f} um/s (rough)")
print(f"solute length D/V0 = {unit_mm:.3f} mm")
print(f"record {length_mm:.1f} mm, step {step_um:.0f} um, N = {n_samples}")
print(f"growth time = {length_mm * 1000 / V0_um:.0f} s")
print(f"white noise = {100 * sigma:.2f} %, drift knee = {knee_mm:.1f} mm")
print(f"greatest |H| = {-peak.fun:.3f} at {wavelength(Q_peak):.2f} mm")
print("wavelength mm | Q | |H| | 1/|H| | noise rms um/s | gain f")
for m in (1, 2, 4, 16, 80, 320):
    i = m - 1
    noise_um = V0_um * np.sqrt(2 * S[i]) / abs(Hm[i])
    print(f"{wavelength(Qm[i]):7.2f} {Qm[i]:8.4f} {abs(Hm[i]):7.4f} "
          f"{1 / abs(Hm[i]):7.2f} {noise_um:8.4f} {f_sel[i]:7.3f}")
white_walk = sigma * k / (1 - k) * np.sqrt(h * length / 12)
print(f"low-band random-walk law, white noise: {V0_um*white_walk:.4f} um/s")
print(f"Monte Carlo / random-walk law = {walk_mc / walk_law:.3f}")
print(f"Monte Carlo / drift law, longest mode = {first_mc/first_law:.3f}")
print(f"profile rms without noise = {100 * rms(y_clean):.3f} %")
print(f"true rms of V0*w = {V0_um * rms(w_true):.3f} um/s")
print(f"noise-free linear inversion error = {100 * err_full:.2f} % of rms")
print(f"same at half amplitude = {100 * err_half:.2f} % of rms")
print(f"chosen alpha = {alpha:.2e}")
print(f"error of V0*w, unregularised = {V0_um * err_raw:.3f} um/s")
print(f"error of V0*w, regularised = {V0_um * err_rec:.3f} um/s")
print(f"expected error at this alpha = "
      f"{V0_um * expected_error(f_sel):.3f} um/s")
print(f"least expected error over alpha = {V0_um * best_error:.3f} um/s")
print(f"Monte Carlo / expected error = {err_mc/expected_error(f_sel):.3f}")
print(f"gain above 1/2 from {wavelength(Q_short):.3f} "
      f"to {wavelength(Q_long):.1f} mm")
print("speed amplitudes um/s: period s | true | clean | depth=time | noisy")
for i, m in enumerate(line_modes):
    print(f"{length_mm * 1000 / V0_um / m:8.2f} {V0_um*line_amps[i]:7.3f} "
          f"{V0_um * amps_clock[i]:7.3f} {V0_um * amps_naive[i]:7.3f} "
          f"{V0_um * amps_rec[i]:7.3f}")
print(f"Neglected effects; slow = {wavelength(Q_slow):.1f} mm, "
      f"fast = {wavelength(Q_fast):.2f} mm")
print(f"slow |H|, unbounded melt = {H_slow:.4f}")
for film_mm in (1.0, 2.0, 5.0, 10.0):
    film = film_mm / unit_mm
    print(f"film {film_mm:4.1f} mm: slow |H| = "
          f"{abs(transfer(Q_slow, film)):.4f}, "
          f"plateau = {abs(transfer(1e-5, film)):.2e}")
print(f"density ratio {density_ratio}: slow |H| {100*density_change:+.1f} %")
print(f"D larger by 30 %: slow |H| {100 * diffusivity_change:+.1f} %")
print(f"radial diffusion / slow rate, R = {radius_mm:.0f} mm: {radial:.3f}")
print(f"solid diffusion, D = {D_solid_cm2:.0e} cm2/s, {hot_time:.0f} s: "
      f"fast loss {solid_loss:.1e}")
print(f"probe width {probe_um:.0f} um: fast loss {100*probe_loss:.2f} %")
print(f"d ln k/d ln V = {k_change:.1e} (trapping speed "
      f"{trapping_speed_um / 1e6:.0f} m/s)")
print(f"supercooling limit at {dopant:.0e} cm-3: G = {critical_G:.1e} K/cm")
print(f"noise-free filtered error, periodic = {V0_um * whole:.3f} um/s")
print(f"cut record {n_cut * step_um / 1000:.1f} mm: middle half "
      f"{V0_um * inner:.3f}, end 5 % each {V0_um * ends:.3f} um/s")
print("OK")
```

It prints:

```
k = 0.35, D = 2.5e-04 cm2/s, V0 = 50 um/s (rough)
solute length D/V0 = 0.500 mm
record 51.2 mm, step 25 um, N = 2048
growth time = 1024 s
white noise = 0.50 %, drift knee = 5.0 mm
greatest |H| = 0.362 at 5.32 mm
wavelength mm | Q | |H| | 1/|H| | noise rms um/s | gain f
  51.20   0.0614  0.1099    9.10   0.7314   0.287
  25.60   0.1227  0.1997    5.01   0.2041   0.837
  12.80   0.2454  0.3043    3.29   0.0706   0.976
   3.20   0.9817  0.3473    2.88   0.0267   0.994
   0.64   4.9087  0.2232    4.48   0.0353   0.874
   0.16  19.6350  0.1281    7.81   0.0610   0.131
low-band random-walk law, white noise: 0.0879 um/s
Monte Carlo / random-walk law = 0.989
Monte Carlo / drift law, longest mode = 1.033
profile rms without noise = 1.241 %
true rms of V0*w = 2.270 um/s
noise-free linear inversion error = 4.29 % of rms
same at half amplitude = 2.14 % of rms
chosen alpha = 2.82e-04
error of V0*w, unregularised = 2.430 um/s
error of V0*w, regularised = 0.617 um/s
expected error at this alpha = 0.570 um/s
least expected error over alpha = 0.564 um/s
Monte Carlo / expected error = 0.999
gain above 1/2 from 0.313 to 40.3 mm
speed amplitudes um/s: period s | true | clean | depth=time | noisy
  512.00   1.500   1.497   1.497   1.189
   64.00   2.000   1.997   1.968   1.979
   12.80   2.000   2.000   1.327   1.656
Neglected effects; slow = 25.6 mm, fast = 0.64 mm
slow |H|, unbounded melt = 0.1997
film  1.0 mm: slow |H| = 0.3983, plateau = 4.02e-01
film  2.0 mm: slow |H| = 0.1861, plateau = 1.32e-01
film  5.0 mm: slow |H| = 0.1991, plateau = 8.43e-04
film 10.0 mm: slow |H| = 0.1997, plateau = 1.86e-05
density ratio 0.91: slow |H| +14.7 %
D larger by 30 %: slow |H| +20.6 %
radial diffusion / slow rate, R = 10 mm: 0.299
solid diffusion, D = 5e-11 cm2/s, 200 s: fast loss 9.6e-05
probe width 20 um: fast loss 0.16 %
d ln k/d ln V = 9.3e-05 (trapping speed 1 m/s)
supercooling limit at 1e+15 cm-3: G = 2.3e-04 K/cm
noise-free filtered error, periodic = 0.278 um/s
cut record 42.5 mm: middle half 0.418, end 5 % each 0.448 um/s
OK
```
